# Shirley's Floquet matrix as the large-photon-number limit of a quantized mode: test program

```python
"""
Result under test: Shirley's Floquet matrix H_F is the large-N limit of the
quantized single-mode Hamiltonian H_Q at fixed field F = 2 e sqrt(N), and
levels and atomic populations (at fixed time) are corrected at order 1/N.

Semiclassical:  H(t) = HA - mu F cos(w t + theta)
Quantized:      H_Q = HA + w a^+a - e mu (a + a^+) + e^2 mu^2 / w
HA: level energies, mu: dipole matrix, w: frequency, e: field per photon,
N: central (or mean) photon number, m = n - N: Floquet index.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.special import gammaln

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
TIME_FS = physical_constants["atomic unit of time"][0] * 1e15

levels = np.array([0.0, 0.10, 0.18])
HA = np.diag(levels)
mu = np.array([[0.0, 1.0, 0.3], [1.0, 0.5, 0.8], [0.3, 0.8, -0.3]])
mu2 = mu @ mu
omega, F, t_obs = 0.11, 0.02, 150.0
period = 2 * np.pi / omega
one = np.eye(3)
start = np.array([1.0, 0.0, 0.0])


def propagate(t_end, field=F, theta=0.0, t_eval=None):
    """Direct integration of the time-dependent Schroedinger equation."""
    def rhs(t, y):
        h = HA - mu * field * np.cos(omega * t + theta)
        return (-1j * h @ y.reshape(3, 3)).ravel()
    sol = solve_ivp(rhs, (0, t_end), one.astype(complex).ravel(),
                    method="DOP853", rtol=1e-11, atol=1e-13, t_eval=t_eval)
    assert sol.success
    if t_eval is None:
        return sol.y[:, -1].reshape(3, 3)
    return sol.y.T.reshape(-1, 3, 3)


def period_modes(field=F):
    """Quasienergies and initial Floquet vectors from one driven period."""
    z, v = np.linalg.eig(propagate(period, field))
    eps = -np.angle(z) / period
    order = np.argsort(eps)
    return eps[order], v[:, order]


# ---- Shirley's matrix and its eigenvectors
M = 20
m = np.arange(-M, M + 1)
mhat = np.diag(m.astype(float))
S = np.eye(2 * M + 1, k=-1)
HF = (np.kron(omega * mhat, one) + np.kron(np.eye(2 * M + 1), HA)
      - F / 2 * np.kron(S + S.T, mu))
W = (-F / 4 * np.kron(mhat @ S + S.T @ mhat, mu)
     + F**2 / (4 * omega) * np.kron(np.eye(2 * M + 1), mu2))
vals, vecs = np.linalg.eigh(HF)
zone = np.abs(vals) < omega / 2
quasi, modes = vals[zone], vecs[:, zone]
assert len(quasi) == 3
eps_period, v_period = period_modes()
assert np.allclose(quasi, eps_period, atol=1e-9)

# ---- first correction to the levels: matrix form against time average
w_matrix = np.einsum("ij,ik,kj->j", modes, W, modes)
grid = np.arange(128) * period / 128
U_grid = propagate(period, t_eval=grid)
w_time = []
for j in range(3):
    phi = np.exp(1j * eps_period[j] * grid)[:, None] * (U_grid @ v_period[:, j])
    op = (eps_period[j] * one - HA) @ mu
    z = np.einsum("ti,ij,tj->t", phi.conj(), op, phi)
    s = np.einsum("ti,ij,tj->t", phi.conj(), mu2, phi).real
    w_time.append(np.mean(-F / (2 * omega) * (z * np.exp(1j * omega * grid)).real
                          - F**2 / (4 * omega) * s * np.cos(2 * omega * grid)))
w_time = np.array(w_time)
assert np.allclose(w_matrix, w_time, atol=1e-8)

# ---- slope of the quasienergy with the field, from driven periods only
dF = 1e-4
slope = (period_modes(F + dF)[0] - period_modes(F - dF)[0]) / (2 * dF)

# ---- Shirley's propagator and phase-averaged probability
origin = np.kron((m == 0).astype(float), start)


def floquet_amplitudes(matrix, t):
    e, v = np.linalg.eigh(matrix)
    return (v @ (np.exp(-1j * e * t) * (v.T @ origin))).reshape(-1, 3)


amp = floquet_amplitudes(HF, t_obs)
U_obs = propagate(t_obs)
assert np.allclose(np.exp(1j * m * omega * t_obs) @ amp, U_obs @ start, atol=1e-8)
pop_classical = np.abs(U_obs @ start)**2
pop_average = np.sum(np.abs(amp)**2, axis=0)
phases = 2 * np.pi * np.arange(24) / 24
direct_average = np.mean([np.abs(propagate(t_obs, theta=p) @ start)**2
                          for p in phases], axis=0)
assert np.allclose(pop_average, direct_average, atol=1e-8)

# ---- 1/N coefficient for a number state: derivative along W
x = 1e-3
number_coef = (np.sum(np.abs(floquet_amplitudes(HF + x * W, t_obs))**2, axis=0)
               - np.sum(np.abs(floquet_amplitudes(HF - x * W, t_obs))**2, axis=0)
               ) / (2 * x)


# ---- 1/N coefficient for a coherent state: integrals K and L
def rhs_fluctuation(t, y):
    U, K, L = y.reshape(3, 3, 3)
    dU = -1j * (HA - mu * F * np.cos(omega * t)) @ U
    mu_t = U.conj().T @ mu @ U
    dK = mu_t * np.exp(1j * omega * t)
    dL = mu_t * np.exp(-1j * omega * t) @ K + 1j / omega * U.conj().T @ mu2 @ U
    return np.array([dU, dK, dL]).ravel()


y0 = np.array([one, 0 * one, 0 * one], dtype=complex).ravel()
sol = solve_ivp(rhs_fluctuation, (0, t_obs), y0, method="DOP853",
                rtol=1e-11, atol=1e-12)
U_t, K_t, L_t = sol.y[:, -1].reshape(3, 3, 3)
coherent_coef = F**2 / 4 * (
    np.abs(U_t @ K_t @ start)**2
    - 2 * ((U_t @ start).conj() * (U_t @ L_t @ start)).real)
leave_coef = F**2 / 4 * np.linalg.norm(K_t @ start)**2

# ---- the quantized problem, all photon numbers from zero upward
photon_numbers = [25, 50, 100, 200, 400]
mu_norm = np.max(np.abs(np.linalg.eigvalsh(mu)))
m_norm = np.linalg.norm(np.kron(mhat, one) @ modes, axis=0)
m1_norm = np.linalg.norm(np.kron(mhat + np.eye(2 * M + 1), one) @ modes, axis=0)
shift, spacing, coherent, number, leave = {}, {}, {}, {}, {}
bounds, late_leave = {}, {}
late_time = {100: 4000.0, 400: 8000.0}
for N in photon_numbers:
    n = np.arange(int(N + 8 * np.sqrt(N) + 30) + 1)
    e1 = F / (2 * np.sqrt(N))
    a = np.diag(np.sqrt(n[1:]), 1)
    HQ = (np.kron(np.diag(omega * (n - N)), one)
          + np.kron(np.eye(len(n)), HA + e1**2 * mu2 / omega)
          - e1 * np.kron(a + a.T, mu))
    E, V = np.linalg.eigh(HQ)
    near = np.array([E[np.argmin(np.abs(E - q))] for q in quasi])
    upper = np.array([E[np.argmin(np.abs(E - q - omega))] for q in quasi])
    shift[N] = N * (near - quasi)
    spacing[N] = N * (upper - near - omega)
    bounds[N] = ((F * mu_norm / 2 * (m_norm + m1_norm)
                  + F**2 * mu_norm**2 / (4 * omega))
                 / (N * np.sqrt(1 - m_norm**2 / N**2)))
    assert np.all(np.abs(near - quasi) <= bounds[N])

    c = np.exp(-N / 2 + n / 2 * np.log(N) - gammaln(n + 1) / 2)
    assert abs(c @ c - 1) < 1e-9

    def evolve(photon_state, t):
        psi0 = np.kron(photon_state, start)
        return (V @ (np.exp(-1j * E * t) * (V.T @ psi0))).reshape(-1, 3)

    def leaving_probability(psi, t):
        return 1 - np.linalg.norm((c * np.exp(1j * n * omega * t)) @ psi)**2

    psi = evolve(c, t_obs)
    coherent[N] = N * (np.sum(np.abs(psi)**2, axis=0) - pop_classical)
    leave[N] = N * leaving_probability(psi, t_obs)
    psi = evolve((n == N).astype(float), t_obs)
    number[N] = N * (np.sum(np.abs(psi)**2, axis=0) - pop_average)
    if N in late_time:
        late_leave[N] = leaving_probability(evolve(c, late_time[N]), late_time[N])


def check_limit(data, coefficient):
    """N times the error must tend to the derived coefficient; the next
    order in 1/N is removed by combining N = 200 and N = 400."""
    limit = 2 * data[400] - data[200]
    scale = np.linalg.norm(coefficient)
    assert np.linalg.norm(limit - coefficient) < 5e-3 * scale
    return limit


shift_limit = check_limit(shift, w_time)
spacing_limit = check_limit(spacing, F / 2 * slope)
coherent_limit = check_limit(coherent, coherent_coef)
number_limit = check_limit(number, number_coef)
leave_limit = check_limit(leave, leave_coef)
# at these two times, with equal t/sqrt(N), the mode has most likely left
# its coherent state; this does not test the atomic populations
assert min(late_leave.values()) > 0.5


def row(values, digits=6):
    return "  ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))


print("level energies (hartree):", row(levels, 2))
for i in range(3):
    print(f"dipole matrix row {i} (e a0):", row(mu[i], 1))
print(f"frequency {omega:.2f} hartree, field {F:.2f} hartree/(e a0)")
print(f"period {period:.3f} a.u. of time")
print(f"observation time {t_obs:.0f} a.u. = {t_obs * TIME_FS:.3f} fs")
print("quasienergies, Floquet matrix (hartree):", row(quasi, 8))
print("quasienergies, one period (hartree):", row(eps_period, 8))
print("quasienergies (eV):", row(quasi * HARTREE_EV, 5))
print("norm of m phi (dimensionless):", row(m_norm, 4))
print("coefficient w, matrix form (hartree):", row(w_matrix, 7))
print("coefficient w, time average (hartree):", row(w_time, 7))
for N in photon_numbers:
    print(f"N={N}: N*(level - quasienergy) (hartree):", row(shift[N], 7))
print("same, extrapolated (hartree):", row(shift_limit, 7))
print("error bound at N=400 (hartree):", row(bounds[400], 7))
print("actual shift at N=400 (hartree):", row(shift[400] / 400, 9))
print("relative coupling change, m=0 to 1, N=400:",
      f"{np.sqrt(1 + 1 / 400) - 1:.6f}")
print("d(quasienergy)/dF (e a0):", row(slope, 5))
print("(F/2) d(quasienergy)/dF (hartree):", row(F / 2 * slope, 7))
print("N*(rung spacing - frequency), extrap. (hartree):", row(spacing_limit, 7))
print("populations, classical field:", row(pop_classical))
print("populations, phase average:", row(pop_average))
for N in photon_numbers:
    print(f"N={N}: N*(coherent-state pop. error):", row(coherent[N], 5))
print("same, extrapolated:", row(coherent_limit, 5))
print("coherent-state coefficient, derived:", row(coherent_coef, 5))
for N in photon_numbers:
    print(f"N={N}: N*(number-state pop. error):", row(number[N], 5))
print("same, extrapolated:", row(number_limit, 5))
print("number-state coefficient, derived:", row(number_coef, 5))
print("N*(prob. of leaving coherent state), N=400:", row(leave[400], 5))
print("same, extrapolated:", row(leave_limit, 5))
print("leaving coefficient, derived:", row(leave_coef, 5))
for N, t in late_time.items():
    print(f"N={N}, t={t:.0f} a.u.: leaving probability {late_leave[N]:.4f}")
print("all tests passed")
```

Output:

```
level energies (hartree): 0.00  0.10  0.18
dipole matrix row 0 (e a0): 0.0  1.0  0.3
dipole matrix row 1 (e a0): 1.0  0.5  0.8
dipole matrix row 2 (e a0): 0.3  0.8  -0.3
frequency 0.11 hartree, field 0.02 hartree/(e a0)
period 57.120 a.u. of time
observation time 150 a.u. = 3.628 fs
quasienergies, Floquet matrix (hartree): -0.04166204  -0.01451049  0.00617253
quasienergies, one period (hartree): -0.04166204  -0.01451049  0.00617253
quasienergies (eV): -1.13368  -0.39485  0.16796
norm of m phi (dimensionless): 1.9459  0.9346  0.5992
coefficient w, matrix form (hartree): 0.0018605  -0.0007421  0.0001691
coefficient w, time average (hartree): 0.0018605  -0.0007421  0.0001691
N=25: N*(level - quasienergy) (hartree): 0.0018641  -0.0007458  0.0001693
N=50: N*(level - quasienergy) (hartree): 0.0018623  -0.0007439  0.0001692
N=100: N*(level - quasienergy) (hartree): 0.0018614  -0.0007430  0.0001691
N=200: N*(level - quasienergy) (hartree): 0.0018609  -0.0007425  0.0001691
N=400: N*(level - quasienergy) (hartree): 0.0018607  -0.0007423  0.0001691
same, extrapolated (hartree): 0.0018605  -0.0007421  0.0001691
error bound at N=400 (hartree): 0.0001248  0.0000696  0.0000644
actual shift at N=400 (hartree): 0.000004652  -0.000001856  0.000000423
relative coupling change, m=0 to 1, N=400: 0.001249
d(quasienergy)/dF (e a0): -0.16810  -0.29597  0.46407
(F/2) d(quasienergy)/dF (hartree): -0.0016810  -0.0029597  0.0046407
N*(rung spacing - frequency), extrap. (hartree): -0.0016810  -0.0029597  0.0046407
populations, classical field: 0.150773  0.802678  0.046549
populations, phase average: 0.129867  0.795238  0.074895
N=25: N*(coherent-state pop. error): 0.39114  -0.33409  -0.05705
N=50: N*(coherent-state pop. error): 0.39127  -0.33370  -0.05757
N=100: N*(coherent-state pop. error): 0.39132  -0.33349  -0.05783
N=200: N*(coherent-state pop. error): 0.39135  -0.33338  -0.05796
N=400: N*(coherent-state pop. error): 0.39136  -0.33333  -0.05803
same, extrapolated: 0.39137  -0.33328  -0.05810
coherent-state coefficient, derived: 0.39137  -0.33328  -0.05810
N=25: N*(number-state pop. error): 0.02763  0.02429  -0.05192
N=50: N*(number-state pop. error): 0.02762  0.02407  -0.05169
N=100: N*(number-state pop. error): 0.02762  0.02396  -0.05158
N=200: N*(number-state pop. error): 0.02762  0.02390  -0.05152
N=400: N*(number-state pop. error): 0.02762  0.02387  -0.05149
same, extrapolated: 0.02762  0.02384  -0.05147
number-state coefficient, derived: 0.02762  0.02384  -0.05147
N*(prob. of leaving coherent state), N=400: 0.62134
same, extrapolated: 0.62187
leaving coefficient, derived: 0.62187
N=100, t=4000 a.u.: leaving probability 0.8993
N=400, t=8000 a.u.: leaving probability 0.9025
all tests passed
```
